# Why Bonded Alumina on Nickel Does Not Wrinkle Elastically on Cooling: test program

```python
"""
Result under test: a bonded stiff film under equibiaxial compression s0 cannot
wrinkle elastically if s0 < xi*mu_s, where mu_s is the substrate shear modulus
and xi = (Rayleigh speed / shear speed)^2 of the substrate. The film must have
larger shear and bulk moduli than the substrate. The plate estimate of the
wrinkling stress is (Ef/4)*(3 Es/Ef)^(2/3), with plane-strain moduli Ef, Es.
Symbols: k wavenumber, h film thickness, nu Poisson ratio, compression positive.
Independent road: finite elements in depth y for the disturbance
u1 = U(y) sin(kx), u2 = V(y) cos(kx), using elastic energy minus stress release.
Moduli and stresses are in GPa unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(3)


def shear(E, nu):
    return E / (2 * (1 + nu))


def bulk(E, nu):
    return E / (3 * (1 - 2 * nu))


def plane(E, nu):
    return E / (1 - nu**2)


def isotropic(E, nu):
    """Plane-strain constants C11, C12, C66."""
    mu = shear(E, nu)
    lam = bulk(E, nu) - 2 * mu / 3
    return (lam + 2 * mu, lam, mu)


def matrices(k, edges, stiffness, loaded, clamp_bottom=True):
    """Elastic matrix and stress-release matrix for unit compression."""
    n_el = len(edges) - 1
    size = 2 * (2 * n_el + 1)
    elastic = np.zeros((size, size))
    release = np.zeros((size, size))
    for e in range(n_el):
        half = (edges[e + 1] - edges[e]) / 2
        c11, c12, c66 = stiffness[e]
        C = np.array([[c11, c12, 0], [c12, c11, 0], [0, 0, c66]])
        ke = np.zeros((6, 6))
        me = np.zeros((6, 6))
        for s, w in zip(GAUSS_X, GAUSS_W):
            N = np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2])
            dN = np.array([s - 0.5, -2 * s, s + 0.5]) / half
            B = np.zeros((3, 6))
            B[0, 0::2] = k * N
            B[1, 1::2] = dN
            B[2, 0::2] = dN
            B[2, 1::2] = -k * N
            ke += w * half * B.T @ C @ B
            if loaded[e]:
                nn = w * half * k**2 * np.outer(N, N)
                me[0::2, 0::2] += nn
                me[1::2, 1::2] += nn
        sl = slice(4 * e, 4 * e + 6)
        elastic[sl, sl] += ke
        release[sl, sl] += me
    if clamp_bottom:
        elastic, release = elastic[2:, 2:], release[2:, 2:]
    return elastic, release


def lowest_stress(elastic, release):
    last = len(elastic) - 1
    top = eigh(release, elastic, eigvals_only=True,
               subset_by_index=[last, last])[0]
    return 1 / top


def depth_edges(depth, n):
    return -depth * np.linspace(1, 0, n + 1)**2


def film_stress(kh, film, substrate, n_film=12, n_sub=22):
    """Critical film stress at one wavenumber, film thickness 1."""
    edges = np.r_[depth_edges(15 / kh, n_sub),
                  np.linspace(0, 1, n_film + 1)[1:]]
    stiff = [substrate] * n_sub + [film] * n_film
    loaded = [False] * n_sub + [True] * n_film
    return lowest_stress(*matrices(kh, edges, stiff, loaded))


def minimum_stress(film, substrate, low, high, points=30):
    grid = np.geomspace(low, high, points)
    vals = [film_stress(q, film, substrate) for q in grid]
    i = int(np.argmin(vals))
    a, b = grid[max(i - 1, 0)], grid[min(i + 1, points - 1)]
    opt = minimize_scalar(lambda q: film_stress(q, film, substrate),
                          bounds=(a, b), method="bounded")
    if opt.fun < vals[i]:
        return opt.fun, opt.x
    return vals[i], grid[i]


def halfspace_stress(stiff):
    """Critical stress of a uniformly compressed half-space."""
    n = 40
    return lowest_stress(*matrices(1.0, depth_edges(40.0, n),
                                   [stiff] * n, [True] * n))


def rayleigh_factor(nu):
    g = (1 - 2 * nu) / (2 - 2 * nu)
    roots = np.roots([1, -8, 24 - 16 * g, -16 * (1 - g)])
    real = roots[abs(roots.imag) < 1e-9].real
    return min(x for x in real if 0 < x < 1)


def plate_minimum(ratio):
    """Critical stress divided by the film plane-strain modulus."""
    return (3 * ratio)**(2 / 3) / 4


# ---- rough round parameters typical of alumina on nickel ----
Ef, nuf, Es, nus = 400.0, 0.25, 200.0, 0.30
d_alpha, cooling_K = 7e-6, 1000.0
h_um, metal_um = 3.0, 1000.0
film, nickel = isotropic(Ef, nuf), isotropic(Es, nus)
Pf, Ps = plane(Ef, nuf), plane(Es, nus)
ratio = Ps / Pf
biaxial = Ef / (1 - nuf)
strain = d_alpha * cooling_K
stress = biaxial * strain

# Thermal stress from three-dimensional Hooke's law with a free surface.
lam, mu = film[1], film[2]
hooke = lam * np.ones((3, 3)) + 2 * mu * np.eye(3)
e33 = -(hooke[2, 0] + hooke[2, 1]) * strain / hooke[2, 2]
assert np.isclose((hooke @ [strain, strain, e33])[0], stress, rtol=1e-10)

# A free plate must give Euler buckling when it is thin.
q = 0.05
free = matrices(q, np.linspace(0, 1, 9), [film] * 8, [True] * 8, False)
assert abs(lowest_stress(*free) / (Pf * q**2 / 12) - 1) < 0.003

# Surface stiffness of the half-space, with free and blocked sliding.
for nu in (0.1, 0.3, 0.45, 0.49):
    K, _ = matrices(1.0, depth_edges(15.0, 40),
                    [isotropic(Es, nu)] * 40, [False] * 40)
    compliance = np.linalg.inv(K)[-2:, -2:]
    k_free = 1 / compliance[1, 1]
    k_blocked = np.linalg.inv(compliance)[1, 1]
    assert abs(k_free / (plane(Es, nu) / 2) - 1) < 0.003
    exact_blocked = 4 * shear(Es, nu) * (1 - nu) / (3 - 4 * nu)
    assert abs(k_blocked / exact_blocked - 1) < 0.003
# Nearly incompressible: both approach 2*mu (remaining 2% is from nu=0.49).
assert abs(k_free / (2 * shear(Es, 0.49)) - 1) < 0.025
assert abs(k_blocked / (2 * shear(Es, 0.49)) - 1) < 0.025

# Plate minimum in closed form against direct minimization.
plate = minimize_scalar(lambda x: Pf * x**2 / 12 + Ps / (2 * x),
                        bounds=(0.05, 10), method="bounded")
plate_stress = Pf * plate_minimum(ratio)
plate_kh = (3 * ratio)**(1 / 3)
assert abs(plate.fun / plate_stress - 1) < 1e-6
assert abs(plate.x / plate_kh - 1) < 1e-3

# The full elastic result approaches bonded plate theory for soft substrates.
bond_factor = 4 * (1 - nus)**2 / (3 - 4 * nus)
soft_errors = []
for small in (1e-3, 1e-5):
    sub = isotropic(Es * small / ratio, nus)
    q0 = (3 * small)**(1 / 3)
    val, _ = minimum_stress(film, sub, q0 / 2, 2 * q0, 15)
    soft_errors.append(abs(val / (Pf * plate_minimum(small * bond_factor)) - 1))
assert soft_errors[1] < soft_errors[0] < 0.06
assert soft_errors[1] < 0.015

# Uniform half-space against the Rayleigh equation.
for nu in (0.1, 0.3, 0.4):
    expected = rayleigh_factor(nu) * shear(Es, nu)
    assert abs(halfspace_stress(isotropic(Es, nu)) / expected - 1) < 0.002

# Full elastic result for the example and the lower bound.
xi = rayleigh_factor(nus)
bound = xi * shear(Es, nus)
full_stress, full_kh = minimum_stress(film, nickel, 0.2, 12.0, 50)
short_wave = rayleigh_factor(nuf) * shear(Ef, nuf)
assert shear(Ef, nuf) > shear(Es, nus) and bulk(Ef, nuf) > bulk(Es, nus)
assert full_stress > bound > stress
assert strain < 0.01

# Lower bound for other pairs in which the film is stiffer.
for E1, n1, E2, n2 in ((210, .30, 200, .30), (300, .20, 150, .20),
                       (500, .30, 100, .25), (260, .35, 200, .30)):
    assert shear(E1, n1) > shear(E2, n2) and bulk(E1, n1) > bulk(E2, n2)
    val, _ = minimum_stress(isotropic(E1, n1), isotropic(E2, n2), .2, 12, 20)
    assert val > rayleigh_factor(n2) * shear(E2, n2)
# A film softer than its substrate may violate the bound.
soft_film, _ = minimum_stress(isotropic(50, .3), nickel, .2, 12, 20)
assert soft_film < bound

# Hot anisotropic nickel, rough values: two shear constants and bulk modulus.
c_soft, c_hard, bulk_hot = 30.0, 80.0, 140.0
nu_soft = (3 * bulk_hot - 2 * c_soft) / (2 * (3 * bulk_hot + c_soft))
hot_bound = rayleigh_factor(nu_soft) * c_soft
c11 = bulk_hot + 4 * c_soft / 3
c12 = bulk_hot - 2 * c_soft / 3
mean = (c11 + c12) / 2
cube_axis = halfspace_stress((c11, c12, c_hard))
cube_diagonal = halfspace_stress((mean + c_hard, mean - c_hard, c_soft))
assert min(cube_axis, cube_diagonal) > hot_bound

# Combined pessimistic margin, with rough growth stress and nonlinearity.
growth_stress = 1.0
modulus_change = 10 * strain
worst_margin = hot_bound * (1 - modulus_change) / (stress + growth_stress)
assert worst_margin > 1
metal_stress_MPa = 1000 * 2 * stress * h_um / metal_um

# Plate estimate of the substrate modulus that permits wrinkling at the mismatch.
need_ratio = (4 * (1 + nuf) * strain)**1.5 / 3
need_E = Es * need_ratio / ratio
need_kh = (3 * need_ratio)**(1 / 3)
need_full, _ = minimum_stress(film, isotropic(need_E, nus),
                              need_kh / 2, need_kh * 2, 15)
assert abs(need_full / stress - 1) < 0.15  # plate theory omits bonding shear

# Creep: stress-independent viscosity for one e-fold if full stress were held
# for time_s. This is no threshold for cooling: the thermal stress is full only
# once the metal is cold and barely creeps, and at this viscosity it would relax
# in about 1600 s.
time_s = 3600.0
creep_kh = np.sqrt(4 * stress / Pf)
viscosity = stress * 1e9 * creep_kh * time_s / 3


def creep_rate(x):
    return 1e9 * (stress * x**2 - Pf * x**4 / 12) / (2 * viscosity * x)


fast = minimize_scalar(lambda x: -creep_rate(x), bounds=(1e-3, 1),
                       method="bounded")
assert abs(-fast.fun * time_s - 1) < 1e-5
assert abs(fast.x / creep_kh - 1) < 1e-3

# Long debonded strip with rigidly clamped edges and a buckle uniform along it:
# polynomial energy minimization on [-1, 1].
P = np.polynomial.Polynomial
basis = [P([1, 0, -2, 0, 1]) * P([0] * n + [1]) for n in range(7)]
xg, wg = np.polynomial.legendre.leggauss(24)
d1 = np.array([p.deriv(1)(xg) for p in basis])
d2 = np.array([p.deriv(2)(xg) for p in basis])
strip = eigh((d2 * wg) @ d2.T, (d1 * wg) @ d1.T, eigvals_only=True)[0]
assert abs(strip / np.pi**2 - 1) < 1e-6
debond_width_um = 2 * h_um * np.pi * np.sqrt(Pf / (12 * stress))

to_eV_A3 = 1e9 * 1e-30 / const.e
plate_wave_um = 2 * np.pi * h_um / plate_kh


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough round values)")
show("alumina Young modulus", Ef, "GPa")
show("alumina Poisson ratio", nuf)
show("nickel Young modulus", Es, "GPa")
show("nickel Poisson ratio", nus)
show("expansion difference", d_alpha, "1/K")
show("cooling interval", cooling_K, "K")
show("film thickness", h_um, "um")
show("metal thickness", metal_um, "um")
print("LOAD AND PLATE ESTIMATE")
show("mismatch strain", 100 * strain, "%")
show("film stress", stress, "GPa")
show("film stress converted", stress * to_eV_A3, "eV/A^3")
show("alumina plane-strain modulus", Pf, "GPa")
show("nickel plane-strain modulus", Ps, "GPa")
show("plane-strain modulus ratio", ratio)
show("plate wrinkling stress", plate_stress, "GPa")
show("plate strain, plane strain", 100 * plate_stress / Pf, "%")
show("plate strain, equibiaxial", 100 * plate_stress / biaxial, "%")
show("plate strain / mismatch", plate_stress / stress)
show("plate kh", plate_kh)
show("plate wavelength", plate_wave_um, "um")
show("plate wavelength converted", plate_wave_um * 1e4, "A")
show("bonding stiffness factor", bond_factor)
print("FULL ELASTICITY AND LOWER BOUND")
show("full minimum stress, kh 0.2 to 12", full_stress, "GPa")
show("kh at that minimum", full_kh, digits=3)
show("full strain, equibiaxial", 100 * full_stress / biaxial, "%")
show("alumina short-wave limit", short_wave, "GPa")
show("alumina shear modulus", shear(Ef, nuf), "GPa")
show("nickel shear modulus", shear(Es, nus), "GPa")
show("alumina bulk modulus", bulk(Ef, nuf), "GPa")
show("nickel bulk modulus", bulk(Es, nus), "GPa")
show("Rayleigh factor xi", xi)
show("lower-bound stress", bound, "GPa")
show("lower bound converted", bound * to_eV_A3, "eV/A^3")
show("lower-bound strain", 100 * bound / biaxial, "%")
show("lower bound / film stress", bound / stress)
print("NEGLECTED EFFECTS AND EXCEPTIONS")
show("hot nickel soft shear, rough", c_soft, "GPa")
show("hot nickel hard shear, rough", c_hard, "GPa")
show("hot nickel bulk modulus, rough", bulk_hot, "GPa")
show("hot anisotropic lower bound", hot_bound, "GPa")
show("growth stress, rough", growth_stress, "GPa")
show("modulus change, rough", 100 * modulus_change, "%")
show("combined pessimistic margin", worst_margin, digits=3)
show("mean metal tension", metal_stress_MPa, "MPa")
show("substrate E needed to wrinkle, plate", need_E, "GPa", 3)
show("nickel E / needed E", Es / need_E, digits=3)
show("full / plate stress there", need_full / stress)
show("assumed hold at full stress", time_s, "s")
show("viscosity for one e-fold in that hold", viscosity, "Pa s", 3)
show("creep wavelength at full stress", 2 * np.pi * h_um / creep_kh, "um", 3)
show("clamped strip width that buckles", debond_width_um, "um", 3)
print("all tests passed")
```

Output:

```
INPUTS (rough round values)
alumina Young modulus: 400 GPa
alumina Poisson ratio: 0.25
nickel Young modulus: 200 GPa
nickel Poisson ratio: 0.3
expansion difference: 7e-06 1/K
cooling interval: 1000 K
film thickness: 3 um
metal thickness: 1000 um
LOAD AND PLATE ESTIMATE
mismatch strain: 0.7 %
film stress: 3.733 GPa
film stress converted: 0.0233 eV/A^3
alumina plane-strain modulus: 426.7 GPa
nickel plane-strain modulus: 219.8 GPa
plane-strain modulus ratio: 0.5151
plate wrinkling stress: 142.6 GPa
plate strain, plane strain: 33.42 %
plate strain, equibiaxial: 26.73 %
plate strain / mismatch: 38.19
plate kh: 1.156
plate wavelength: 16.3 um
plate wavelength converted: 1.63e+05 A
bonding stiffness factor: 1.089
FULL ELASTICITY AND LOWER BOUND
full minimum stress, kh 0.2 to 12: 129.6 GPa
kh at that minimum: 2.46
full strain, equibiaxial: 24.3 %
alumina short-wave limit: 135.2 GPa
alumina shear modulus: 160 GPa
nickel shear modulus: 76.92 GPa
alumina bulk modulus: 266.7 GPa
nickel bulk modulus: 166.7 GPa
Rayleigh factor xi: 0.8601
lower-bound stress: 66.16 GPa
lower bound converted: 0.4129 eV/A^3
lower-bound strain: 12.41 %
lower bound / film stress: 17.72
NEGLECTED EFFECTS AND EXCEPTIONS
hot nickel soft shear, rough: 30 GPa
hot nickel hard shear, rough: 80 GPa
hot nickel bulk modulus, rough: 140 GPa
hot anisotropic lower bound: 26.63 GPa
growth stress, rough: 1 GPa
modulus change, rough: 7 %
combined pessimistic margin: 5.23
mean metal tension: 22.4 MPa
substrate E needed to wrinkle, plate: 0.847 GPa
nickel E / needed E: 236
full / plate stress there: 1.095
assumed hold at full stress: 3600 s
viscosity for one e-fold in that hold: 8.38e+11 Pa s
creep wavelength at full stress: 101 um
clamped strip width that buckles: 58.2 um
all tests passed
```
